# Residual Force and Remaining Error: a Bond Stretch and a Soft Torsion: a program that tests the result

```python
"""Residual force and remaining error of a geometry relaxation.

Result under test, for one coordinate q with reduced mass mu and angular
frequency omega (atomic units):
    k = mu*omega**2,  displacement = F/k,  energy error = F**2/(2*k),
where F is the magnitude of the residual force -dV/dq.
For a torsion, q = R*phi (arc length) and F = torque/R. Its periodic potential
    V = (V0/2)*(1 - cos(n*phi)),  V0 = 2*k*R**2/n**2,
has the largest force k*R/n, which limits the harmonic result.
Numerical energies are in eV, lengths in angstrom, masses in u.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Model parameters
residual_force = 0.02        # eV/angstrom
atom_mass = 12.0             # u, every atom
bond_wavenumber = 1000.0     # cm^-1
torsion_wavenumber = 30.0    # cm^-1
bond_length = 1.5            # angstrom
morse_depth = 4.0            # eV
radius = 1.5                 # angstrom, distance of atoms from torsion axis
fold = 3                     # periodicity n of the torsion potential
atoms_per_group = 3
target_error = 1.0e-4        # eV

# Force constants from k = mu*omega**2 in atomic units, then converted
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree_cm = const.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
mass_unit = const.atomic_mass / const.m_e
curvature_unit = hartree_ev / bohr**2
conversion = mass_unit / hartree_cm**2 * curvature_unit

bond_mu = atom_mass / 2
torsion_mu = atoms_per_group * atom_mass / 2
bond_k = conversion * bond_mu * bond_wavenumber**2
torsion_k = conversion * torsion_mu * torsion_wavenumber**2

# Harmonic predictions
bond_shift = residual_force / bond_k
bond_error = residual_force**2 / (2 * bond_k)
torsion_shift = residual_force / torsion_k
torsion_error = residual_force**2 / (2 * torsion_k)

# Predictions for the periodic torsion potential
barrier = 2 * torsion_k * radius**2 / fold**2
largest_force = torsion_k * radius / fold
force_ratio = residual_force / largest_force
periodic_shift = radius / fold * np.arcsin(force_ratio)
periodic_error = barrier / 2 * (1 - np.sqrt(1 - force_ratio**2))
needed_force = np.sqrt(2 * torsion_k * target_error)

# Cartesian models used for the independent tests
morse_a = np.sqrt(bond_k / (2 * morse_depth))
upper_azimuth = 2 * np.pi * np.arange(atoms_per_group) / atoms_per_group
lower_azimuth = upper_azimuth + np.pi / atoms_per_group
reference_azimuth = np.concatenate([upper_azimuth, lower_azimuth])


def bond_geometry(stretch):
    return np.array([[0.0, 0.0, 0.0], [bond_length + stretch, 0.0, 0.0]])


def bond_energy(xyz):
    stretch = np.linalg.norm(xyz[1] - xyz[0]) - bond_length
    return morse_depth * (1 - np.exp(-morse_a * stretch))**2


def torsion_geometry(arc):
    half = arc / radius / 2
    twist = np.repeat([half, -half], atoms_per_group)
    angle = reference_azimuth + twist
    height = np.repeat([0.75, -0.75], atoms_per_group)
    return np.column_stack(
        [radius * np.cos(angle), radius * np.sin(angle), height])


def torsion_energy(xyz):
    planar = xyz[:, 0] + 1j * xyz[:, 1]
    turn = np.angle(planar * np.exp(-1j * reference_azimuth))
    phi = turn[:atoms_per_group].mean() - turn[atoms_per_group:].mean()
    return barrier / 2 * (1 - np.cos(fold * phi))


def cartesian_forces(energy, xyz, step=1e-4):
    forces = np.zeros(xyz.size)
    for i in range(xyz.size):
        move = np.zeros(xyz.size)
        move[i] = step
        move = move.reshape(xyz.shape)
        forces[i] = -(energy(xyz + move) - energy(xyz - move)) / (2 * step)
    return forces.reshape(xyz.shape)


def vibration(energy, xyz, step=1e-3):
    """Highest wavenumber; all other modes of these models must be free."""
    size = xyz.size
    moves = step * np.eye(size).reshape(size, *xyz.shape)
    hessian = np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            a, b = moves[i], moves[j]
            hessian[i, j] = (energy(xyz + a + b) - energy(xyz + a - b)
                             - energy(xyz - a + b) + energy(xyz - a - b)
                             ) / (4 * step**2)
    hessian = (hessian + hessian.T) / 2
    si_matrix = hessian * const.e / 1e-20 / (atom_mass * const.atomic_mass)
    values = np.linalg.eigvalsh(si_matrix)
    assert np.max(np.abs(values[:-1])) < 1e-4 * values[-1]
    return np.sqrt(values[-1]) / (2 * np.pi * const.c * 100)


def torsion_force(arc):
    """Restoring torque on the upper group divided by the radius."""
    xyz = torsion_geometry(arc)
    force = cartesian_forces(torsion_energy, xyz)
    torque = xyz[:, 0] * force[:, 1] - xyz[:, 1] * force[:, 0]
    return -torque[:atoms_per_group].sum() / radius


# The force constants must reproduce the stated wavenumbers
bond_check = vibration(bond_energy, bond_geometry(0.0))
torsion_check = vibration(torsion_energy, torsion_geometry(0.0))
assert abs(bond_check / bond_wavenumber - 1) < 1e-4
assert abs(torsion_check / torsion_wavenumber - 1) < 1e-4

# Bond: find where the force on an atom of the Morse model has the set size.
# The tolerance covers the real anharmonicity, a few parts in a thousand.
morse_shifts, morse_errors = [], []
for sign in (1, -1):
    def excess(size):
        xyz = bond_geometry(sign * size)
        atom_force = cartesian_forces(bond_energy, xyz)[1, 0]
        return -sign * atom_force - residual_force
    root = brentq(excess, 0.0, 0.01, xtol=1e-13)
    morse_shifts.append(root)
    morse_errors.append(bond_energy(bond_geometry(sign * root)))
assert np.allclose(morse_shifts, bond_shift, rtol=5e-3, atol=0)
assert np.allclose(morse_errors, bond_error, rtol=5e-3, atol=0)

# Torsion: find both places where the force has the set size
arc_peak = np.pi * radius / (2 * fold)
arc_top = 2 * arc_peak
inner = brentq(lambda s: torsion_force(s) - residual_force, 0, arc_peak)
outer = brentq(lambda s: torsion_force(s) - residual_force,
               arc_peak, arc_top)
inner_energy = torsion_energy(torsion_geometry(inner))
outer_energy = torsion_energy(torsion_geometry(outer))
assert abs(inner / periodic_shift - 1) < 1e-5
assert abs(inner_energy / periodic_error - 1) < 1e-5
assert abs(outer / (arc_top - periodic_shift) - 1) < 1e-5
assert abs(outer_energy / (barrier - periodic_error) - 1) < 1e-5

# Each atom carries an equal share of the torsional force
inner_atom_forces = np.linalg.norm(
    cartesian_forces(torsion_energy, torsion_geometry(inner)), axis=1)
assert np.allclose(inner_atom_forces, residual_force / atoms_per_group,
                   rtol=1e-5, atol=0)

# Largest force on any atom between minimum and barrier top
scan = [np.linalg.norm(cartesian_forces(
    torsion_energy, torsion_geometry(s)), axis=1).max()
    for s in np.linspace(0, arc_top, 61)]
largest_atom_force = max(scan)
assert abs(largest_atom_force * atoms_per_group / largest_force - 1) < 1e-5
assert largest_atom_force < residual_force

# The tighter threshold must give the wanted error in the periodic potential.
# The tolerance covers the small remaining anharmonicity.
tight_arc = brentq(lambda s: torsion_force(s) - needed_force, 0, arc_peak)
tight_error = torsion_energy(torsion_geometry(tight_arc))
assert abs(tight_error / target_error - 1) < 0.01

kj_mol = const.e * const.N_A / 1000


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS")
show("Residual force", residual_force, "eV/angstrom")
show("Mass of each atom", atom_mass, "u")
show("Bond wavenumber", bond_wavenumber, "cm^-1", ".0f")
show("Bond reduced mass", bond_mu, "u")
show("Morse depth for check", morse_depth, "eV")
show("Torsion wavenumber", torsion_wavenumber, "cm^-1")
show("Torsion reduced mass", torsion_mu, "u")
show("Torsion radius R", radius, "angstrom")
show("Torsion periodicity n", fold, "", "d")
show("Atoms in each rotating group", atoms_per_group, "", "d")
print("CONVERSION")
show("Atomic mass constant", mass_unit, "electron masses", ".3f")
show("Hartree as wavenumber", hartree_cm, "cm^-1", ".2f")
show("Hartree/bohr^2", curvature_unit, "eV/angstrom^2", ".4f")
show("Factor C", conversion, "eV/angstrom^2 per u cm^-2", ".5e")
print("BOND, HARMONIC")
show("Force constant", bond_k, "eV/angstrom^2")
show("Displacement", bond_shift, "angstrom", ".3e")
show("Energy error", bond_error, "eV", ".3e")
show("Energy error converted", bond_error * kj_mol, "kJ/mol", ".3e")
print("BOND, MORSE CHECK")
show("Displacement, stretched", morse_shifts[0], "angstrom", ".4e")
show("Displacement, compressed", morse_shifts[1], "angstrom", ".4e")
show("Energy error, stretched", morse_errors[0], "eV", ".4e")
show("Energy error, compressed", morse_errors[1], "eV", ".4e")
print("TORSION, HARMONIC")
show("Force constant", torsion_k, "eV/angstrom^2")
show("Arc displacement", torsion_shift, "angstrom")
show("Angle", np.degrees(torsion_shift / radius), "degrees", ".1f")
show("Energy error", torsion_error, "eV")
show("Energy error converted", torsion_error * kj_mol, "kJ/mol", ".3f")
show("Torsion/bond error ratio", torsion_error / bond_error, "", ".1f")
print("TORSION, PERIODIC")
show("Barrier V0", barrier, "eV")
show("Largest force along arc", largest_force, "eV/angstrom")
show("Residual/largest force", force_ratio, "", ".3f")
show("Inner arc displacement", inner, "angstrom")
show("Inner angle", np.degrees(inner / radius), "degrees", ".1f")
show("Inner energy error", inner_energy, "eV")
show("Inner error converted", inner_energy * kj_mol, "kJ/mol", ".3f")
show("Outer angle, same force", np.degrees(outer / radius), "degrees", ".1f")
show("Outer energy error", outer_energy, "eV")
show("Barrier-top angle", np.degrees(arc_top / radius), "degrees", ".1f")
print("THRESHOLD ON EACH ATOM")
show("Largest atomic force in scan", largest_atom_force, "eV/angstrom")
show("Target energy error", target_error, "eV", ".1e")
show("Needed force along arc", needed_force, "eV/angstrom", ".3e")
show("Needed force on each atom", needed_force / atoms_per_group,
     "eV/angstrom", ".3e")
show("Periodic error at that force", tight_error, "eV", ".4e")
print("PASS")
```

Running it gives:

```
INPUTS
Residual force: 0.02 eV/angstrom
Mass of each atom: 12 u
Bond wavenumber: 1000 cm^-1
Bond reduced mass: 6 u
Morse depth for check: 4 eV
Torsion wavenumber: 30 cm^-1
Torsion reduced mass: 18 u
Torsion radius R: 1.5 angstrom
Torsion periodicity n: 3
Atoms in each rotating group: 3
CONVERSION
Atomic mass constant: 1822.888 electron masses
Hartree as wavenumber: 219474.63 cm^-1
Hartree/bohr^2: 97.1736 eV/angstrom^2
Factor C: 3.67739e-06 eV/angstrom^2 per u cm^-2
BOND, HARMONIC
Force constant: 22.06 eV/angstrom^2
Displacement: 9.064e-04 angstrom
Energy error: 9.064e-06 eV
Energy error converted: 8.746e-04 kJ/mol
BOND, MORSE CHECK
Displacement, stretched: 9.0850e-04 angstrom
Displacement, compressed: 9.0439e-04 angstrom
Energy error, stretched: 9.0920e-06 eV
Energy error, compressed: 9.0370e-06 eV
TORSION, HARMONIC
Force constant: 0.05957 eV/angstrom^2
Arc displacement: 0.3357 angstrom
Angle: 12.8 degrees
Energy error: 0.003357 eV
Energy error converted: 0.324 kJ/mol
Torsion/bond error ratio: 370.4
TORSION, PERIODIC
Barrier V0: 0.02979 eV
Largest force along arc: 0.02979 eV/angstrom
Residual/largest force: 0.671
Inner arc displacement: 0.3681 angstrom
Inner angle: 14.1 degrees
Inner energy error: 0.003856 eV
Inner error converted: 0.372 kJ/mol
Outer angle, same force: 45.9 degrees
Outer energy error: 0.02593 eV
Barrier-top angle: 60.0 degrees
THRESHOLD ON EACH ATOM
Largest atomic force in scan: 0.009929 eV/angstrom
Target energy error: 1.0e-04 eV
Needed force along arc: 3.452e-03 eV/angstrom
Needed force on each atom: 1.151e-03 eV/angstrom
Periodic error at that force: 1.0034e-04 eV
PASS
```
